# Reading a tail-to-tail wall backwards: from hole profile to model parameters

A flat domain wall lies at $x=0$ in a model p-type ferroelectric memory oxide. The polarisation points away from the wall on both sides, so the wall is tail-to-tail. Its bound charge is negative, and holes screen it.

This guide infers three parameters from wall data: the spontaneous polarisation $P_s$, the relative permittivity $\varepsilon_c$ of a domain, and the hole mass $m$. At each **Predict**, cover the lines below it and answer first.

## 1. The data

The following values were made for this exercise and rounded as data are. They stand for a line scan across one wall. The errors are standard deviations and are taken as independent.

| Quantity | Value | Error |
|---|---|---|
| Holes per wall area, $N$ (cm$^{-2}$) | 1.30 × 10¹⁴ | 5 × 10¹² |
| Full width of the hole density at half maximum, $w$ (nm) | 3.60 | 0.05 |
| Full width at one tenth of maximum, $w_{10}$ (nm) | 8.2 | 0.1 |
| Depth of the holes' potential well, $U$ (eV) | 0.160 | 0.010 |

$U$ is the potential energy of a hole far from the wall minus that at its centre.

## 2. The premises

Let $e>0$, let $D$ be the displacement along $x$, and let $p$ be the hole density. The model assumes the following.

- All fields depend on $x$ alone, and gradient energy is left out.
- The field obeys $E=\alpha D+\beta D^3$ with $\alpha<0<\beta$. This Landau law is written in $D$, so it includes the vacuum part of the displacement.
- The domains far away are field-free, with $D=\pm P_s$.
- The holes form a gas at zero temperature in one parabolic band with two spin states, treated in the local-density (Thomas–Fermi) approximation.
- Far from the wall the hole density is zero, and so is the density of ionised acceptors everywhere.

The condition $E(P_s)=0$ gives $\beta=-\alpha/P_s^2$. The permittivity of a domain follows from the slope there:

$$\frac{1}{\varepsilon_0\varepsilon_c}=\left.\frac{dE}{dD}\right|_{P_s}=\alpha+3\beta P_s^2=-2\alpha .$$

With $u=D/P_s$ the field law becomes

$$E=-\frac{P_s}{2\varepsilon_0\varepsilon_c}\,u(1-u^2).$$

For $x>0$ we have $u>0$ and $E<0$. The field points towards the wall and draws holes in.

**Predict.** Gauss's law reads $dD/dx=ep$. Which parameter does $N$ fix by itself?

Integrating from $D=-P_s$ to $D=+P_s$ gives $eN=2P_s$, hence

$$P_s=\frac{eN}{2}.$$

## 3. A pressure balance at the wall

Let $K(x)$ be the local Fermi energy of the holes, counted as kinetic energy from the band edge. The total Fermi level is constant, so a fall in potential energy is a rise in $K$:

$$\frac{dK}{dx}=eE .$$

Since $K\to0$ far away, $K(0)=U$. A parabolic band gives $p=n_{\max}(K/U)^{3/2}$, where $n_{\max}$ is the density at the centre.

**Predict.** Two first-order equations link $D$ and $K$. What product removes $x$ from them?

Multiply Gauss's law by $E$:

$$E\,\frac{dD}{dx}=epE=p\,\frac{dK}{dx}.$$

Now integrate from a point in the wall to the far domain, where $K=0$ and $u=1$. The right side gives $-\tfrac25pK$, and the left side gives $-P_s^2(1-u^2)^2/(8\varepsilon_0\varepsilon_c)$. Therefore

$$\frac25\,pK=\frac{P_s^2}{8\varepsilon_0\varepsilon_c}(1-u^2)^2 .$$

The left side is the pressure of the degenerate gas. At the centre $u=0$, and

$$\boxed{\frac25\,n_{\max}U=\frac{P_s^2}{8\varepsilon_0\varepsilon_c}}$$

This links $\varepsilon_c$ to $U$, but it needs $n_{\max}$, which is not in the table. The width will supply it.

## 4. From width to peak density

Dividing the balance at a general point by its value at the centre gives $(K/U)^{5/2}=(1-u^2)^2$. Hence

$$p=n_{\max}(1-u^2)^{6/5}.$$

Put this into Gauss's law and substitute $u=\tanh t$:

$$x=\frac{P_s}{en_{\max}}\int_0^t\cosh^{2/5}t'\,dt',\qquad p=n_{\max}\cosh^{-12/5}t .$$

**Predict.** At what $t$ has the density fallen to a fraction $r$ of its peak?

It is $t_r=\operatorname{arcosh}(r^{-5/12})$. With

$$J_r=\int_0^{t_r}\cosh^{2/5}t\,dt$$

the full width at that level is $2P_sJ_r/(en_{\max})$. The length $2P_s/(en_{\max})$ thus sets the scale of the wall. Numerically, $J_{1/2}=$ 0.8301 and $J_{1/10}=$ 1.874.

Writing $J$ for $J_{1/2}$ and using $2P_s/e=N$, we get

$$n_{\max}=\frac{JN}{w}.$$

## 5. Does the profile fit the premise?

The ratio $w_{10}/w$ contains no parameter of the model, so it can test the gas law before anything is inferred from it.

**Predict.** Suppose instead that the screening were linear, with an excess hole density $gK$ and constant $g$. Would the wall still have a finite width?

Yes. The pressure $\tfrac25pK$ is replaced by $\tfrac12gK^2$, so $K\propto1-u^2$. Gauss's law then becomes

$$\frac{du}{dx}=\frac{1-u^2}{2\lambda},\qquad \lambda=\sqrt{\frac{\varepsilon_0\varepsilon_c}{e^2g}},$$

with the solution $D=P_s\tanh(x/2\lambda)$. The half-width parameter is twice the screening length $\lambda$, computed with the permittivity of a domain. The excess density follows $\operatorname{sech}^2(x/2\lambda)$.

The two laws predict different ratios:

| Source | $w_{10}/w$ |
|---|---|
| Degenerate gas, $J_{1/10}/J_{1/2}$ | 2.26 |
| Linear screening, $\operatorname{arcosh}\sqrt{10}/\operatorname{arcosh}\sqrt2$ | 2.06 |
| Data | 2.28 ± 0.04 |

The data lie within one standard error of the degenerate law and more than four from the linear one. We continue with the degenerate gas.

## 6. The inference

**Predict.** Which datum is still needed for the mass, once $n_{\max}$ is known?

It is $U$, the Fermi energy at the centre. A filled Fermi sphere with two spin states has wave number $(3\pi^2n_{\max})^{1/3}$, so

$$m=\frac{\hbar^2}{2U}\left(\frac{3\pi^2JN}{w}\right)^{2/3}.$$

Inserting $P_s$ and $n_{\max}$ into the pressure balance gives the permittivity:

$$\varepsilon_c=\frac{5e^2Nw}{64\,\varepsilon_0JU}.$$

The data then yield:

| Inferred quantity | Value | Standard error |
|---|---|---|
| $P_s$ (C/m$^2$) | 0.104 | 0.004 |
| $n_{\max}$ (cm$^{-3}$) | 3.00 × 10²⁰ | 1.2 × 10¹⁹ |
| $\varepsilon_c$ | 49.8 | 3.7 |
| $m$ (free-electron masses) | 1.02 | 0.07 |

The last column comes from the next section.

## 7. How the errors carry through

Each result is a product of powers of the data. To first order, relative changes therefore add with the exponents as weights:

$$\frac{\delta\varepsilon_c}{\varepsilon_c}=\frac{\delta N}{N}+\frac{\delta w}{w}-\frac{\delta U}{U},$$

$$\frac{\delta m}{m}=\frac23\frac{\delta N}{N}-\frac23\frac{\delta w}{w}-\frac{\delta U}{U}.$$

Let $r_N$, $r_w$ and $r_U$ be the relative standard errors of the data. They are 3.8 %, 1.4 % and 6.2 %. For independent errors the variances add:

$$r_\varepsilon^2=r_N^2+r_w^2+r_U^2,\qquad r_m^2=\tfrac49(r_N^2+r_w^2)+r_U^2 .$$

Likewise $r_P=r_N$ for the polarisation, and $r_n^2=r_N^2+r_w^2$ for the peak density. The results are $r_\varepsilon=$ 7.5 % and $r_m=$ 6.8 %. The well depth contributes the largest term to both.

**Predict.** Suppose $U$ was read too high. In which directions do $\varepsilon_c$ and $m$ move, and what happens to their ratio?

Both come out too low by the same factor, so the ratio is untouched. The errors of the two parameters are correlated, with covariance (in relative terms)

$$c=\tfrac23r_N^2-\tfrac23r_w^2+r_U^2$$

and correlation coefficient $c/(r_\varepsilon r_m)=$ 0.94.

This matters for any quantity that combines them. Take the effective Bohr radius of the holes,

$$a=\frac{4\pi\varepsilon_0\varepsilon_c\hbar^2}{me^2}=\frac{5\pi}{8}\,\frac{N^{1/3}w^{5/3}}{(3\pi^2)^{2/3}J^{5/3}} .$$

The well depth has cancelled. The relative error is

$$r_a=\sqrt{\tfrac19r_N^2+\tfrac{25}{9}r_w^2},$$

which gives $a=$ 2.58 ± 0.07 nm, an error of 2.6 %. Adding $r_\varepsilon$ and $r_m$ in quadrature, as if they were independent, would give 10 %. The ratio is known better than either parameter in it.

## 8. What the wall costs

**Predict.** The energy of the wall per area has a field part and a kinetic part. How does the field part compare with the gas pressure?

Relative to a uniform domain, the field part has the density $\int_{P_s}^{D}E\,dD'=P_s^2(1-u^2)^2/(8\varepsilon_0\varepsilon_c)$. By the pressure balance this equals $\tfrac25pK$ at every point. The kinetic energy density of the gas is $\tfrac35pK$, so the sum is $pK$. For holes supplied at the band edge of the far domain, the wall energy is

$$\sigma=\int pK\,dx=\frac{NU}{2}\int_{-1}^{1}(1-u^2)^{4/5}du=\frac{NU}{2}\,B\!\left(\tfrac12,\tfrac95\right),$$

where $B$ is the beta function. This amounts to 0.707 $U$ per hole. The data give $\sigma=$ 0.0236 ± 0.0017 J/m$^2$, with $r_\sigma^2=r_N^2+r_U^2$.

Now consider an undoped crystal with the same $P_s$ and a band gap $E_g$. It holds this wall and a distant head-to-head partner, with field-free domains between them. The partner needs $N$ electrons per area, and the electrons and holes must all be excited across the gap. This adds

$$NE_g=\frac{2P_sE_g}{e}$$

per area to the energies $\sigma$ of the two walls.